**Slater's Grüneisen parameter: free-energy test and a central-force counterexample**

For an isotropic Debye solid whose Poisson ratio ν does not depend on volume, the program tests γ = B′/2 − 1/6. Here γ = V(∂P/∂T)_V/C_V, B is the static bulk modulus and B′ its pressure derivative. It asserts the sound speeds by diagonalizing the elastic wave matrix, the Debye cutoff by counting modes, and γ by differentiating a numerically integrated free energy. It also asserts the correction for a varying ν and the link between γ and thermal expansion. For rough copper-like inputs the output gives γ = 2.483 and a pressure rise of 816 MPa for 100 K of heating at fixed volume, with the heat capacity held at its 300 K value. A nearest-neighbour fcc Morse crystal with the same volume, B and B′ gives an acoustic γ of 1.41 and a high-temperature γ of 1.72. Its Poisson ratio, taken from a uniform-strain (Voigt) average, rises on compression, and the program asserts that correcting for this covers most of the drop in the acoustic value. The size and sign of the remainder depend on the average used.

## Check in Python

```python
"""Slater's Grueneisen parameter of an isotropic Debye solid.

Result under test: if the Poisson ratio nu does not depend on volume,
    gamma = V (dP/dT)_V / C_V = B'/2 - 1/6,
where B = -V dP/dV and B' = dB/dP belong to the static lattice.
V: volume per atom (angstrom^3), B: bulk modulus (eV/angstrom^3),
M: atomic mass, theta: Debye temperature (K), T: temperature (K).
The parameters are rough, rounded values in the regime of copper.
A nearest-neighbour fcc Morse crystal shows what constant nu leaves out.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.optimize import brentq

V0, B0, BP0, NU, MASS_U = 11.8, 0.87, 5.3, 0.34, 63.5
T_USE, HEATING = 300.0, 100.0
KB = sc.k / sc.e
MASS = MASS_U * sc.atomic_mass
GPA = sc.e / 1e-30 / 1e9          # GPa in one eV/angstrom^3

# Static lattice: Vinet energy, differentiated symbolically
vol = sp.symbols("vol", positive=True)
eta = 1.5 * (BP0 - 1)
arg = eta * ((vol / V0) ** sp.Rational(1, 3) - 1)
energy = -9 * B0 * V0 / eta**2 * (1 + arg) * sp.exp(-arg)
p_sym = -sp.diff(energy, vol)
b_sym = -vol * sp.diff(p_sym, vol)
bp_sym = sp.diff(b_sym, vol) / sp.diff(p_sym, vol)
slater_sym = (-sp.Rational(2, 3) - vol * sp.diff(p_sym, vol, 2)
              / (2 * sp.diff(p_sym, vol)))
p_static = sp.lambdify(vol, p_sym, "math")
b_static = sp.lambdify(vol, b_sym, "math")
bp_static = sp.lambdify(vol, bp_sym, "math")
slater_curve = sp.lambdify(vol, slater_sym, "math")
assert abs(p_static(V0)) < 1e-10
assert abs(b_static(V0) - B0) < 1e-9
assert abs(bp_static(V0) - BP0) < 1e-8


def sound_speeds(v, nu):
    """Speeds (m/s), ascending, from compliance and the wave matrix."""
    bulk = b_static(v)
    young = 3 * bulk * (1 - 2 * nu)
    compliance = np.zeros((6, 6))
    compliance[:3, :3] = -nu / young
    compliance[range(3), range(3)] = 1 / young
    compliance[range(3, 6), range(3, 6)] = 2 * (1 + nu) / young
    stiffness = np.linalg.inv(compliance)
    x, y, z = np.array([1.0, 2.0, 3.0]) / np.sqrt(14.0)
    n = np.array([[x, 0, 0, 0, z, y],
                  [0, y, 0, z, 0, x],
                  [0, 0, z, y, x, 0]])
    moduli = np.linalg.eigvalsh(n @ stiffness @ n.T)
    return np.sqrt(moduli * v * sc.e / MASS)


def theta(v, nu=NU):
    """Debye temperature from the three computed sound speeds."""
    mean_speed = np.mean(sound_speeds(v, nu) ** -3.0) ** (-1 / 3)
    k_cut = (6 * np.pi**2 / v) ** (1 / 3) * 1e10
    return sc.hbar * k_cut * mean_speed / sc.k


def speed_factors(nu):
    """Longitudinal and transverse speeds in units of sqrt(B/density)."""
    return (np.sqrt(3 * (1 - nu) / (1 + nu)),
            np.sqrt(1.5 * (1 - 2 * nu) / (1 + nu)))


def f_poisson(nu):
    fl, ft = speed_factors(nu)
    return ((fl**-3 + 2 * ft**-3) / 3) ** (-1 / 3)


def dlnf_dnu(nu):
    fl, ft = speed_factors(nu)
    w_long = fl**-3 / (fl**-3 + 2 * ft**-3)
    return (-w_long / (1 - nu**2)
            - (1 - w_long) * 1.5 / ((1 - 2 * nu) * (1 + nu)))


# Closed forms for the speeds and theta against diagonalization
speeds = sound_speeds(V0, NU)
unit_speed = np.sqrt(B0 * V0 * sc.e / MASS)
fl0, ft0 = speed_factors(NU)
assert np.allclose(speeds, unit_speed * np.array([ft0, ft0, fl0]),
                   rtol=1e-9)
for v_test in (0.85 * V0, V0, 1.05 * V0):
    closed = (sc.hbar / sc.k * (6 * np.pi**2) ** (1 / 3)
              * (v_test * 1e-30) ** (1 / 6)
              * np.sqrt(b_static(v_test) * sc.e / 1e-30 / MASS)
              * f_poisson(NU))
    assert abs(closed / theta(v_test) - 1) < 1e-9
theta0 = theta(V0)

# Cutoff: explicit count of plane-wave labels in a periodic box
n_atoms = 30000
box = (n_atoms * V0) ** (1 / 3) * 1e-10
idx = np.arange(-32, 33)
n2 = (idx[:, None, None]**2 + idx[None, :, None]**2
      + idx[None, None, :]**2)
omega_cut = sc.k * theta0 / sc.hbar
radii = omega_cut / speeds * box / (2 * np.pi)
assert radii.max() < 32
count = sum(int(np.count_nonzero(n2 < r * r)) for r in radii)
assert abs(count / (3 * n_atoms) - 1) < 0.015

# Grueneisen parameter from theta, at zero and at high pressure
gamma0 = BP0 / 2 - 1 / 6
step = 1e-4


def log_slope(func, v):
    return ((np.log(func(v * np.exp(step)))
             - np.log(func(v * np.exp(-step)))) / (2 * step))


for v_test in (0.85 * V0, 0.93 * V0, V0):
    direct = -log_slope(theta, v_test)
    assert abs(direct - (bp_static(v_test) / 2 - 1 / 6)) < 1e-5
    assert abs(direct - slater_curve(v_test)) < 1e-5
assert abs(-log_slope(theta, V0) - gamma0) < 1e-5

# A Poisson ratio that varies with volume
for nu_slope in (-0.1, 0.2):
    direct = -log_slope(
        lambda v: theta(v, NU + nu_slope * np.log(v / V0)), V0)
    assert abs(direct - (gamma0 - dlnf_dnu(NU) * nu_slope)) < 1e-5
shift_nu = -dlnf_dnu(NU) * (-0.1)

# Vibrational free energy by integration over the mode spectrum
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2


def f_vib(v, t):
    hw = KB * theta(v) * nodes
    mode = hw / 2 + KB * t * np.log(-np.expm1(-hw / (KB * t)))
    return 9 * np.sum(weights * nodes**2 * mode)


def heat_capacity(v, t):
    h = 0.002 * t
    return -t * (f_vib(v, t + h) - 2 * f_vib(v, t)
                 + f_vib(v, t - h)) / h**2


def pressure(v, t):
    h = 1e-3 * V0
    return p_static(v) - (f_vib(v + h, t) - f_vib(v - h, t)) / (2 * h)


for t_test in (100.0, 300.0, 800.0):
    h = 0.002 * t_test
    dp_dt = (pressure(V0, t_test + h) - pressure(V0, t_test - h)) / (2 * h)
    thermo = V0 * dp_dt / heat_capacity(V0, t_test)
    assert abs(thermo - gamma0) < 3e-3
    if t_test == T_USE:
        gamma_thermo = thermo


# Thermal expansion from the volumes of zero total pressure
def free_volume(t):
    return brentq(lambda v: pressure(v, t), V0, 1.15 * V0,
                  xtol=1e-12, rtol=1e-13)


def bulk_total(v, t):
    h = 2e-3 * V0
    return -v * (pressure(v + h, t) - pressure(v - h, t)) / (2 * h)


v_cold = free_volume(5.0)
v_use = free_volume(T_USE)
alpha = np.log(free_volume(T_USE + 5) / free_volume(T_USE - 5)) / 10
b_use = bulk_total(v_use, T_USE)
gamma_use = bp_static(v_use) / 2 - 1 / 6
alpha_formula = gamma_use * heat_capacity(v_use, T_USE) / (v_use * b_use)
assert abs(alpha / alpha_formula - 1) < 3e-3
cv0 = heat_capacity(V0, T_USE)
alpha_simple = gamma0 * cv0 / (V0 * B0)
dv = 0.01 * V0
bp_use = ((bulk_total(v_use + dv, T_USE) - bulk_total(v_use - dv, T_USE))
          / (pressure(v_use + dv, T_USE) - pressure(v_use - dv, T_USE)))
adiabatic_ratio = 1 + alpha * gamma_use * T_USE

# Pressure of a solid heated at fixed volume
rise = gamma0 * cv0 / V0 * HEATING
rise_full = pressure(V0, T_USE + HEATING) - pressure(V0, T_USE)
assert abs(rise / rise_full - 1) < 0.05   # C_V grows a little on heating

# Free conduction electrons, one per atom, with gamma_el = 2/3
fermi = (sc.hbar**2 / (2 * sc.m_e)
         * (3 * np.pi**2 / (V0 * 1e-30)) ** (2 / 3) / sc.e)
c_el = np.pi**2 / 2 * KB * (KB * T_USE / fermi)
shift_el = (gamma0 * cv0 + 2 / 3 * c_el) / (cv0 + c_el) - gamma0

# Nearest-neighbour fcc Morse crystal with the same V0, B0 and B0'
r0 = (np.sqrt(2) * V0) ** (1 / 3)
morse_a = (BP0 - 1) / r0
depth = 1.5 * B0 * V0 / r0**2 / (2 * morse_a**2)
bonds = []
for i, j in ((0, 1), (0, 2), (1, 2)):
    for si in (1, -1):
        for sj in (1, -1):
            b = np.zeros(3)
            b[i], b[j] = si, sj
            bonds.append(b / np.sqrt(2))
bonds = np.array(bonds)
outer = bonds[:, :, None] * bonds[:, None, :]


def bond_length(v):
    return (np.sqrt(2) * v) ** (1 / 3)


def pair_energy(r):
    e = np.exp(-morse_a * (r - r0))
    return depth * (e * e - 2 * e)


def pair_derivatives(r):
    e = np.exp(-morse_a * (r - r0))
    return (-2 * morse_a * depth * (e * e - e),
            2 * morse_a**2 * depth * (2 * e * e - e))


def bond_matrices(v):
    r = bond_length(v)
    d1, d2 = pair_derivatives(r)
    return d2 * outer + d1 / r * (np.eye(3) - outer)


def fcc_pressure(v):
    h = 1e-3 * V0
    e = [6 * pair_energy(bond_length(v + m * h)) for m in (-2, -1, 1, 2)]
    return -(e[0] - 8 * e[1] + 8 * e[2] - e[3]) / (12 * h)


def fcc_bulk(v):
    h = 1e-3 * V0
    return -v * (fcc_pressure(v + h) - fcc_pressure(v - h)) / (2 * h)


hv = 2e-3 * V0
fcc_bp = ((fcc_bulk(V0 + hv) - fcc_bulk(V0 - hv))
          / (fcc_pressure(V0 + hv) - fcc_pressure(V0 - hv)))
assert abs(fcc_bulk(V0) / B0 - 1) < 1e-3
assert abs(fcc_bp - BP0) < 0.01

cosines, w_cos = np.polynomial.legendre.leggauss(24)
azimuth = 2 * np.pi * (np.arange(48) + 0.5) / 48
cc, aa = np.meshgrid(cosines, azimuth, indexing="ij")
ss = np.sqrt(1 - cc**2)
directions = np.stack([ss * np.cos(aa), ss * np.sin(aa), cc],
                      axis=-1).reshape(-1, 3)
w_dir = np.repeat(w_cos / 2 / 48, 48)


def wave_matrices(v):
    along = (directions @ bonds.T * bond_length(v)) ** 2 / 2
    return np.einsum("db,bij->dij", along, bond_matrices(v))


def fcc_theta(v):
    """Anisotropic acoustic Debye temperature, up to a constant."""
    v2 = np.linalg.eigvalsh(wave_matrices(v))
    mean = np.sum(w_dir * np.mean(v2 ** -1.5, axis=1))
    return v ** (-1 / 3) * mean ** (-1 / 3)


def fcc_poisson(v):
    """Poisson ratio of the uniform-strain isotropic average."""
    trace = np.trace(wave_matrices(v), axis1=1, axis2=2)
    bulk = fcc_bulk(v)
    shear = 0.3 * (np.sum(w_dir * trace) / v - bulk)
    return (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))


mesh = 2 * (np.arange(12) + 0.5) / 12
kpts = np.stack(np.meshgrid(mesh, mesh, mesh, indexing="ij"),
                axis=-1).reshape(-1, 3)
phase = 1 - np.cos(2 * np.pi * kpts @ bonds.T / np.sqrt(2))


def dynamical(v):
    return np.einsum("kb,bij->kij", phase, bond_matrices(v))


def rms_frequency(v):
    return np.sqrt(np.mean(np.trace(dynamical(v), axis1=1, axis2=2)))


def geometric_frequency(v):
    return np.exp(np.mean(np.linalg.slogdet(dynamical(v))[1]) / 6)


gamma_acoustic = -log_slope(fcc_theta, V0)
gamma_rms = -log_slope(rms_frequency, V0)
gamma_hot = -log_slope(geometric_frequency, V0)
assert abs(gamma_rms - (BP0 / 2 - 5 / 6)) < 1e-4
fcc_nu = fcc_poisson(V0)
fcc_nu_slope = ((fcc_poisson(V0 * 1.002) - fcc_poisson(V0 / 1.002))
                / (2 * np.log(1.002)))
assert abs(fcc_nu - 0.25) < 1e-3
assert fcc_nu_slope < 0
gamma_corrected = gamma0 - dlnf_dnu(fcc_nu) * fcc_nu_slope
# With nu from the uniform-strain average, the correction must cover most
# of the drop; size and sign of the remainder depend on the average used
assert gamma_acoustic < gamma0 and gamma_hot < gamma0
assert (abs(gamma_acoustic - gamma_corrected)
        < 0.35 * (gamma0 - gamma_acoustic))


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough values, copper regime)")
show("Volume per atom V0", V0, "angstrom^3", ".1f")
show("Static bulk modulus B0", B0, "eV/angstrom^3", ".2f")
show("B0 converted", B0 * GPA, "GPa", ".1f")
show("Pressure derivative B0'", BP0, "", ".1f")
show("Poisson ratio", NU, "", ".2f")
show("Atomic mass", MASS_U, "u", ".1f")
show("Temperature of use", T_USE, "K", ".0f")
print("DEBYE SOLID WITH CONSTANT POISSON RATIO")
show("Longitudinal speed", speeds[2] / 1e3, "km/s", ".3f")
show("Transverse speed", speeds[0] / 1e3, "km/s", ".3f")
show("Factor f(nu)", f_poisson(NU))
show("Debye temperature at V0", theta0, "K", ".1f")
show("Counted modes / 3N", count / (3 * n_atoms))
show("Slater gamma", gamma0)
show("gamma from free energy, 300 K, V0", gamma_thermo)
show("gamma at 0.85 V0", slater_curve(0.85 * V0))
show("C_V / 3k at 300 K, V0", cv0 / (3 * KB))
show("Simple volume expansion, V0 and B0", alpha_simple * 1e6,
     "1e-6/K", ".2f")
show("Full volume expansion at 300 K", alpha * 1e6, "1e-6/K", ".2f")
show("Full linear expansion at 300 K", alpha * 1e6 / 3, "1e-6/K", ".2f")
show("Heating at fixed volume", HEATING, "K", ".0f")
show("Pressure rise, constant C_V", rise, "eV/angstrom^3", ".5f")
show("Pressure rise converted", rise * GPA * 1e3, "MPa", ".0f")
show("Pressure rise, full", rise_full, "eV/angstrom^3", ".5f")
print("SIZE OF NEGLECTED EFFECTS")
show("Zero-point swelling (at 5 K)", 100 * (v_cold / V0 - 1), "%", ".3f")
show("Total swelling at 300 K", 100 * (v_use / V0 - 1), "%", ".3f")
show("Isothermal B at 300 K", b_use, "eV/angstrom^3")
show("B' of the 300 K curve", bp_use, "", ".3f")
show("Slater formula with that B'", bp_use / 2 - 1 / 6, "", ".3f")
show("True model gamma at 300 K volume", gamma_use, "", ".3f")
show("Adiabatic / isothermal B", adiabatic_ratio)
show("Free-electron Fermi energy", fermi, "eV", ".2f")
show("Electron share C_el/C_V", 100 * c_el / cv0, "%", ".2f")
show("Shift of gamma by electrons", shift_el)
show("d ln f/d nu", dlnf_dnu(NU), "", ".3f")
show("Shift of gamma if dnu/dlnV = -0.1", shift_nu, "", ".3f")
print("FCC MORSE CRYSTAL, SAME V0, B0, B0'")
show("Averaged Poisson ratio", fcc_nu)
show("dnu/dlnV", fcc_nu_slope)
show("Slater gamma corrected for dnu/dlnV", gamma_corrected)
show("Acoustic Debye gamma, anisotropic", gamma_acoustic)
show("gamma of rms frequency", gamma_rms)
show("High-temperature gamma, all modes", gamma_hot)
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough values, copper regime)
Volume per atom V0: 11.8 angstrom^3
Static bulk modulus B0: 0.87 eV/angstrom^3
B0 converted: 139.4 GPa
Pressure derivative B0': 5.3
Poisson ratio: 0.34
Atomic mass: 63.5 u
Temperature of use: 300 K
DEBYE SOLID WITH CONSTANT POISSON RATIO
Longitudinal speed: 4.801 km/s
Transverse speed: 2.364 km/s
Factor f(nu): 0.6720
Debye temperature at V0: 347.1 K
Counted modes / 3N: 1.0004
Slater gamma: 2.4833
gamma from free energy, 300 K, V0: 2.4833
gamma at 0.85 V0: 1.9623
C_V / 3k at 300 K, V0: 0.9361
Simple volume expansion, V0 and B0: 58.54 1e-6/K
Full volume expansion at 300 K: 68.60 1e-6/K
Full linear expansion at 300 K: 22.87 1e-6/K
Heating at fixed volume: 100 K
Pressure rise, constant C_V: 0.00509 eV/angstrom^3
Pressure rise converted: 816 MPa
Pressure rise, full: 0.00518 eV/angstrom^3
SIZE OF NEGLECTED EFFECTS
Zero-point swelling (at 5 K): 0.824 %
Total swelling at 300 K: 2.169 %
Isothermal B at 300 K: 0.7623 eV/angstrom^3
B' of the 300 K curve: 5.803
Slater formula with that B': 2.735
True model gamma at 300 K volume: 2.587
Adiabatic / isothermal B: 1.0532
Free-electron Fermi energy: 7.04 eV
Electron share C_el/C_V: 0.65 %
Shift of gamma by electrons: -0.0117
d ln f/d nu: -3.365
Shift of gamma if dnu/dlnV = -0.1: -0.336
FCC MORSE CRYSTAL, SAME V0, B0, B0'
Averaged Poisson ratio: 0.2500
dnu/dlnV: -0.4167
Slater gamma corrected for dnu/dlnV: 1.5321
Acoustic Debye gamma, anisotropic: 1.4098
gamma of rms frequency: 1.8167
High-temperature gamma, all modes: 1.7182
ALL CHECKS PASSED
```
